**Hall coefficient from equilibrium susceptibilities: cluster, band and Boltzmann tests**

The program tests $R_H=\chi_{\rm cmc}/\chi_{\rm csr}^2+R_{\rm corr}$, where $\chi_{\rm csr}$ is the current sum-rule weight per volume, $\chi_{\rm cmc}$ here denotes the full zero-field slope of ${\rm Im}\langle[J_x,J_y]\rangle/(\hbar V)$ with respect to $B$, and $R_{\rm corr}$ is the memory contribution that goes with this choice. The full slope gives the infinite-frequency Hall coefficient. The established current–magnetization–current susceptibility is only its explicit-field part (0.179 of 0.429 on the cluster below); the two coincide when the magnetization part vanishes, as it does for a bulk noninteracting band. On an interacting five-site cluster it asserts that the direct commutator response equals the static plus memory parts, and that the static slope splits into magnetization and explicit-field parts. For a noninteracting band it compares the commutator average in a finite magnetic field with the zero-field band integral; the output gives −0.3359 and −0.3357. It also asserts agreement between the susceptibility ratio and constant-$\tau$ Boltzmann theory, both in the weak-field formula and by orbit integration at 10 T. The layered-metal example gives a leading term of 0.861 mm³/C. Doubling the scattering rate at $(\pi/a,0)$ relative to the zone diagonal raises the weak-field result to 0.993 mm³/C, which shows a nonzero $R_{\rm corr}$. Further assertions cover the high-frequency return to the leading term and the hole-count limit of a nearly full band.

## Verification by program

```python
"""
Result under test: the Hall coefficient R_H = rho_yx/B (B along z, B -> 0) is
    R_H = chi_cmc / chi_csr**2 + R_corr,
    chi_csr = (Jx|Jx)/V,   chi_cmc = (1/(hbar V)) d/dB Im<[Jx,Jy]>,
where (A|B) is the Bogoliubov-Kubo-Mori product, J the total current, V the
volume, and R_corr comes from the memory function of the currents.
Here chi_cmc denotes the full field slope, which gives the infinite-frequency
Hall coefficient. The established current-magnetization-current susceptibility
is only the explicit-field part of this slope; the two coincide when the
magnetization part vanishes, as for a bulk noninteracting band.
For one noninteracting band (energy E(k), occupation f, carrier charge q)
    chi_csr = 2 q^2 Int f m^-1_xx,   chi_cmc = 2 q^3 Int f det(m^-1),
and the ratio equals Boltzmann theory with a constant relaxation time tau.
Cluster and magnetic-lattice tests use hbar = q = a = 1; the example uses SI.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import null_space
from scipy.optimize import brentq
from scipy.special import expit

# ---------- 1. interacting cluster: exact projected resistivity ----------
sites = np.array([[.5, .5], [-.5, .5], [-.5, -.5], [.5, -.5], [0., 0.]])
n_sites = len(sites)
lower = np.array([[0., 1.], [0., 0.]])
parity = np.diag([1., -1.])


def annihilator(i):
    op = np.eye(1)
    for j in range(n_sites):
        op = np.kron(op, parity if j < i else lower if j == i else np.eye(2))
    return op


ann = [annihilator(i) for i in range(n_sites)]
keep = [s for s in range(2**n_sites) if bin(s).count("1") == 2]
hop = [[(ann[i].T @ ann[j])[np.ix_(keep, keep)] for j in range(n_sites)]
       for i in range(n_sites)]
bonds = [(0, 1, 1.0, 2.0), (1, 2, 1.0, 2.0), (2, 3, 1.0, 2.0), (3, 0, 1.0, 2.0)]
bonds += [(i, 4, 0.7, 1.5) for i in range(4)]   # site, site, hopping, repulsion
dipole = [sum(sites[i, c] * hop[i][i] for i in range(n_sites)) for c in (0, 1)]
beta_cluster = 1 / 0.8


def comm(a_op, b_op):
    return a_op @ b_op - b_op @ a_op


def cluster(field):
    """Hamiltonian and the two currents J = i[H, P] in symmetric gauge."""
    ham = np.zeros((len(keep), len(keep)), complex)
    for i, j, t_b, u_b in bonds:
        phase = 0.5 * field * (sites[j, 0]*sites[i, 1] - sites[j, 1]*sites[i, 0])
        term = -t_b * np.exp(1j * phase) * hop[i][j]
        ham += term + term.conj().T + u_b * hop[i][i] @ hop[j][j]
    return ham, 1j * comm(ham, dipole[0]), 1j * comm(ham, dipole[1])


def thermal(ham):
    en, vec = np.linalg.eigh(ham)
    prob = np.exp(-beta_cluster * (en - en[0]))
    prob /= prob.sum()
    gap = en[:, None] - en[None, :]
    close = abs(gap) < 1e-9
    weight = np.where(close, beta_cluster * prob[:, None],
                      (prob[None, :] - prob[:, None]) / np.where(close, 1, gap))
    return vec, prob, gap, weight


def mean(op, ham):
    vec, prob, _, _ = thermal(ham)
    return np.trace((vec * prob) @ vec.conj().T @ op)


def direct_rho(field, z):
    """Invert the conductivity from the commutator response to -E.P."""
    ham, jx, jy = cluster(field)
    vec, prob, gap, _ = thermal(ham)
    sig = np.zeros((2, 2), complex)
    for r, cur in enumerate((jx, jy)):
        for c in (0, 1):
            jm = vec.conj().T @ cur @ vec
            pm = vec.conj().T @ dipole[c] @ vec
            sig[r, c] = -np.sum((prob[:, None] - prob[None, :]) * jm * pm.T
                                / (z + gap))
    return np.linalg.inv(sig)


def projected_rho(field, z):
    """Static commutator part and memory part of rho_yx."""
    ham, jx, jy = cluster(field)
    vec, prob, gap, weight = thermal(ham)
    hx, hy = [(np.sqrt(weight) * (vec.conj().T @ j @ vec)).ravel()
              for j in (jx, jy)]
    liou = gap.ravel()
    chi = np.vdot(hx, hx).real
    rest = null_space(np.array([hx.conj(), hy.conj()]))
    inner = rest.conj().T @ (liou[:, None] * rest)
    resolvent = -1j * z * np.eye(len(inner)) - 1j * inner
    memory = (hx.conj() * liou) @ rest @ np.linalg.solve(
        resolvent, rest.conj().T @ (liou * hy))
    static = -1j * mean(comm(jx, jy), ham)
    sum_rule = (1j * mean(comm(jx, dipole[0]), ham)).real
    assert abs(chi - sum_rule) < 1e-9 * chi
    return static / chi**2, memory / chi**2


b_cluster, z_cluster = 0.2, 0.5j
rho_direct = direct_rho(b_cluster, z_cluster)[1, 0]
rho_static, rho_memory = projected_rho(b_cluster, z_cluster)
assert abs(rho_direct - rho_static - rho_memory) < 1e-8 * (1 + abs(rho_direct))
rho_fast = direct_rho(b_cluster, 100j)[1, 0]
assert abs(rho_fast - rho_static) < 1e-2 * abs(rho_static)

# Static response of K = -i[Jx,Jy]: magnetization part plus explicit part.
step_b = 1e-3
ham_0, jx_0, jy_0 = cluster(0.0)
ham_p, jx_p, jy_p = cluster(step_b)
ham_m, jx_m, jy_m = cluster(-step_b)
k_0, k_p, k_m = [-1j * comm(a_, b_) for a_, b_ in
                 ((jx_0, jy_0), (jx_p, jy_p), (jx_m, jy_m))]
slope_total = (mean(k_p, ham_p) - mean(k_m, ham_m)).real / (2 * step_b)
magnet = -(ham_p - ham_m) / (2 * step_b)
vec_0, _, _, weight_0 = thermal(ham_0)
m_eig, k_eig = [vec_0.conj().T @ o @ vec_0 for o in (magnet, k_0)]
slope_magnet = (np.sum(weight_0 * m_eig.conj() * k_eig)
                - beta_cluster * mean(magnet, ham_0) * mean(k_0, ham_0)).real
slope_explicit = mean((k_p - k_m) / (2 * step_b), ham_0).real
assert abs(slope_total - slope_magnet - slope_explicit) < 1e-4 * (
    abs(slope_magnet) + abs(slope_explicit))

# ---------- 2. band in a real magnetic field: commutator average ----------


def band(kx, ky, t, tp):
    """Energy, gradient and second derivatives with respect to k*a."""
    cx, cy, sx, sy = np.cos(kx), np.cos(ky), np.sin(kx), np.sin(ky)
    return (-2*t*(cx + cy) + 4*tp*cx*cy, 2*t*sx - 4*tp*sx*cy,
            2*t*sy - 4*tp*cx*sy, 2*t*cx - 4*tp*cx*cy,
            2*t*cy - 4*tp*cx*cy, 4*tp*sx*sy)


def magnetic_cmc(period, mu, temp, tp):
    """Im<[Jx,Jy]>/B per cell from the magnetic Bloch Hamiltonian (t = 1)."""
    theta, total, n_k = 2 * np.pi / period, 0.0, 3
    m = np.arange(period)
    nxt = (m + 1) % period
    for kx in np.arange(n_k) * theta / n_k:
        for ky in np.arange(n_k) * theta / n_k:
            mid = ky - theta * (m + 0.5)
            right = np.zeros((period, period), complex)
            right[m, nxt] = np.exp(1j * kx) * (-1 + 2 * tp * np.cos(mid))
            d_right = np.zeros((period, period), complex)
            d_right[m, nxt] = np.exp(1j * kx) * (-2 * tp * np.sin(mid))
            ham = right + right.conj().T + np.diag(-2*np.cos(ky - theta*m))
            jx = 1j * right - 1j * right.conj().T
            jy = d_right + d_right.conj().T + np.diag(2*np.sin(ky - theta*m))
            en, vec = np.linalg.eigh(ham)
            dens = (vec * expit((mu - en) / temp)) @ vec.conj().T
            total += np.trace(dens @ comm(jx, jy)).imag / period
    return total / n_k**2 / theta


g = 2 * np.pi * np.arange(200) / 200
e2, _, _, exx2, eyy2, exy2 = band(*np.meshgrid(g, g, indexing="ij"), 1.0, 0.4)
cmc_band = np.mean(expit((-1.0 - e2) / 0.3) * (exx2 * eyy2 - exy2**2))
cmc_field = magnetic_cmc(60, -1.0, 0.3, 0.4)
assert abs(cmc_field - cmc_band) < 1e-2 * max(abs(cmc_band), 0.1)

# ---------- 3. worked example: one layered square-lattice band ----------
e, hbar, k_b = const.e, const.hbar, const.k
q = -e
t_hop, t_diag = 0.20, 0.08                 # eV
a, spacing = 0.385e-9, 1.16e-9             # m
filling, temp_k, tau, field = 0.72, 50.0, 1.0e-13, 10.0
kt = k_b * temp_k / e                      # eV
cell = a**2 * spacing
n_grid = 600
k1 = 2 * np.pi * np.arange(n_grid) / n_grid
KX, KY = np.meshgrid(k1, k1, indexing="ij")
E, EX, EY, EXX, EYY, EXY = band(KX, KY, t_hop, t_diag)
DET = EXX * EYY - EXY**2


def occupation(mu, kt_ev, shifts=(0.0,)):
    return sum(expit((mu - E - s) / kt_ev) for s in shifts) / len(shifts)


def find_mu(n, kt_ev, shifts=(0.0,)):
    return brentq(lambda mu: 2*occupation(mu, kt_ev, shifts).mean() - n,
                  -1.0, 2.0, xtol=1e-10)


def equilibrium(mu, kt_ev, shifts=(0.0,)):
    """chi_csr, chi_cmc and their ratio, from occupations only."""
    f = occupation(mu, kt_ev, shifts)
    csr = 2 * q**2 / (spacing * hbar**2) * np.mean(f * EXX) * e
    cmc = 2 * q**3 * a**2 / (spacing * hbar**4) * np.mean(f * DET) * e**2
    return csr, cmc, cmc / csr**2


def boltzmann_weak(mu, kt_ev, alpha, omega=0.0):
    """Weak-field Boltzmann R_H and sigma_xx for rate (1+alpha*g^2)/tau."""
    f = occupation(mu, kt_ev)
    thermal_w = f * (1 - f) / (kt_ev * e)
    form = (np.cos(KX) - np.cos(KY)) / 2
    life = 1 / ((1 + alpha * form**2) / tau - 1j * omega)
    common = -life**2 * 2 * alpha * form / tau * a
    life_x, life_y = common * (-np.sin(KX) / 2), common * np.sin(KY) / 2
    vx, vy = a * EX * e / hbar, a * EY * e / hbar
    dvy_x, dvy_y = a**2 * EXY * e / hbar, a**2 * EYY * e / hbar
    pre = 2 / cell
    s_xx = q**2 * pre * np.mean(thermal_w * life * vx**2)
    s_xy = q**3 * pre / hbar * np.mean(thermal_w * life * vx * (
        vx * (life * dvy_y + vy * life_y) - vy * (life * dvy_x + vy * life_x)))
    return s_xy / s_xx**2, s_xx


def boltzmann_orbits(mu, kt_ev, alpha, b_field):
    """Finite-field resistivity tensor by following orbits back in time."""
    near = abs(E - mu) < 20 * kt_ev
    x, y = KX[near], KY[near]
    f = expit((mu - E[near]) / kt_ev)
    thermal_w = f * (1 - f) / (kt_ev * e)
    v0 = np.array([EX[near], EY[near]]) * a * e / hbar
    rate = q * b_field * a**2 * tau * e / hbar**2

    def slopes(px, py):
        cx, cy, sx, sy = np.cos(px), np.cos(py), np.sin(px), np.sin(py)
        gx = sx * (2*t_hop - 4*t_diag*cy)
        gy = sy * (2*t_hop - 4*t_diag*cx)
        return gx, gy, 1 + alpha * (cx - cy)**2 / 4

    h, steps = 0.2, 100
    decay = np.zeros_like(x)
    path = np.zeros_like(v0)
    for n in range(steps + 1):
        g1 = slopes(x, y)
        simpson = h / 3 * (1 if n in (0, steps) else 4 if n % 2 else 2)
        path += simpson * np.exp(-decay) * np.array(g1[:2]) * a * e / hbar
        g2 = slopes(x - h/2*rate*g1[1], y + h/2*rate*g1[0])
        g3 = slopes(x - h/2*rate*g2[1], y + h/2*rate*g2[0])
        g4 = slopes(x - h*rate*g3[1], y + h*rate*g3[0])
        inc = [h/6*(p + 2*r + 2*s + u) for p, r, s, u in zip(g1, g2, g3, g4)]
        x, y, decay = x - rate*inc[1], y + rate*inc[0], decay + inc[2]
    sig = 2 / cell * q**2 * tau * (v0 * thermal_w) @ path.T / n_grid**2
    return np.linalg.inv(sig)


mu = find_mu(filling, kt)
csr, cmc, r_lead = equilibrium(mu, kt)
r_const, s_const = boltzmann_weak(mu, kt, 0.0)
unit_r = cell / e                          # natural size of R_H
assert abs(s_const.real / tau / csr - 1) < 1e-3
assert abs(r_const - r_lead) < 2e-3 * unit_r
rho_const = boltzmann_orbits(mu, kt, 0.0, field)
r_orbit = rho_const[1, 0] / field
assert abs(r_orbit - r_lead) < 1e-2 * unit_r

alpha = 1.0
r_aniso, _ = boltzmann_weak(mu, kt, alpha)
r_aniso_orbit = boltzmann_orbits(mu, kt, alpha, field)[1, 0] / field
assert abs(r_aniso_orbit - r_aniso) < 1e-2 * unit_r
r_strong, _ = boltzmann_weak(mu, kt, 3.0)
r_ac, _ = boltzmann_weak(mu, kt, alpha, 10 / tau)
r_high, _ = boltzmann_weak(mu, kt, alpha, 1000 / tau)
assert abs(r_high - r_lead) < 1e-2 * unit_r

table = []
for n in (0.2, 0.5, 0.72, 1.0, 1.5, 1.98):
    table.append((n, equilibrium(find_mu(n, kt), kt)[2] / unit_r))
n_last, r_last = table[-1]
assert abs(r_last * (2 - n_last) - 1) < 0.03

# Sizes of neglected effects at the example's own numbers.
f_mu = occupation(mu, kt)
w_mu = f_mu * (1 - f_mu) / kt              # 1/eV
mass_c = np.pi * hbar**2 * 2 * w_mu.mean() / (a**2 * e)
omega_c = e * field / mass_c
v_rms = a * e / hbar * np.sqrt(np.mean(w_mu*(EX**2 + EY**2)) / w_mu.mean())
x_land = 2 * np.pi**2 * k_b * temp_k / (hbar * omega_c)
kt_room = k_b * 300 / e
r_room = equilibrium(find_mu(filling, kt_room), kt_room)[2]
t_layer = 0.005
shifts = -2 * t_layer * np.cos(2 * np.pi * (np.arange(8) + 0.5) / 8)
r_layer = equilibrium(find_mu(filling, kt, shifts), kt, shifts)[2]
half_width = hbar / (2 * tau) / e
r_up = equilibrium(mu + half_width, kt)[2]
r_down = equilibrium(mu - half_width, kt)[2]
van_hove = band(np.pi, 0.0, t_hop, t_diag)[0]
zeeman = 2 * const.physical_constants["Bohr magneton"][0] * field / e
mm3 = 1e9

print("CLUSTER (hbar=q=a=1), 5 sites, 2 interacting fermions")
print(f"B = {b_cluster}, z = {z_cluster.imag}i, kT = {1/beta_cluster:.2f}")
print(f"rho_yx direct response       {rho_direct.real:.8f}")
print(f"rho_yx static commutator     {rho_static.real:.8f}")
print(f"rho_yx memory part           {rho_memory.real:.8f}")
print(f"rho_yx direct at z = 100i    {rho_fast.real:.8f}")
print(f"d<K>/dB total                {slope_total:.6f}")
print(f"  magnetization part         {slope_magnet:.6f}")
print(f"  explicit part              {slope_explicit:.6f}")
print("BAND IN FIELD (t=1, t'=0.4, mu=-1, kT=0.3, one spin)")
print(f"commutator, flux 1/60        {cmc_field:.6f}")
print(f"integral of f det            {cmc_band:.6f}")
print("EXAMPLE INPUTS")
print(f"t, t' = {t_hop:.2f}, {t_diag:.2f} eV; a, d = {a*1e9:.3f}, "
      f"{spacing*1e9:.2f} nm")
print(f"filling {filling} per cell; T = {temp_k:.0f} K; "
      f"tau = {tau*1e12:.1f} ps; B = {field:.0f} T")
print("EXAMPLE RESULTS")
print(f"chemical potential           {mu:.5f} eV")
print(f"chi_csr                      {csr:.5e} S/(m s)")
print(f"chi_cmc                      {cmc:.5e} S/(m s^2 T)")
print(f"R_H leading term             {r_lead*mm3:.5f} mm^3/C")
print(f"R_H leading term             {r_lead:.5e} m^3/C")
print(f"R_H Boltzmann, weak field    {r_const.real*mm3:.5f} mm^3/C")
print(f"R_H Boltzmann, orbits 10 T   {r_orbit*mm3:.5f} mm^3/C")
print(f"cell volume / e              {unit_r*mm3:.5f} mm^3/C")
print(f"Hall number per cell         {unit_r/r_lead:.4f} (positive = holes)")
print(f"holes per cell, 2 - filling  {2-filling:.2f}")
print(f"resistivity rho_xx           {rho_const[0, 0]*1e8:.3f} uOhm cm")
print(f"tan(Hall angle) at 10 T      {rho_const[1, 0]/rho_const[0, 0]:.5f}")
print("LEADING TERM AGAINST FILLING (R_H in units of cell volume / e)")
for n, value in table:
    print(f"filling {n:.2f}: R_H {value:+.4f}; 1/(2-n) {1/(2-n):.4f}; "
          f"-1/n {-1/n:.4f}")
print("NEGLECTED EFFECTS")
print(f"R_H, antinodal rate x2       {r_aniso.real*mm3:.5f} mm^3/C")
print(f"  same from orbits at 10 T   {r_aniso_orbit*mm3:.5f} mm^3/C")
print(f"  R_corr for rate x2         {(r_aniso.real-r_lead)*mm3:.5f} mm^3/C")
print(f"  real part at omega tau=10  {r_ac.real*mm3:.5f} mm^3/C")
print(f"  real part at 1000          {r_high.real*mm3:.5f} mm^3/C")
print(f"R_H, antinodal rate x4       {r_strong.real*mm3:.5f} mm^3/C")
print(f"R_H leading term at 300 K    {r_room*mm3:.5f} mm^3/C")
print(f"R_H, interlayer hop {t_layer*1e3:.0f} meV   {r_layer*mm3:.5f} mm^3/C")
print(f"hbar/(2 tau)                 {half_width*1e3:.3f} meV")
print(f"R_H at mu +/- hbar/(2 tau)   {r_up*mm3:.5f}, {r_down*mm3:.5f} mm^3/C")
print(f"mu above van Hove energy     {(mu-van_hove)*1e3:.2f} meV")
print(f"cyclotron mass / m_e         {mass_c/const.m_e:.3f}")
print(f"omega_c tau                  {omega_c*tau:.5f}")
print(f"rms speed x tau              {v_rms*tau*1e9:.2f} nm")
print(f"kT, hbar omega_c, Zeeman     {kt*1e3:.3f}, "
      f"{hbar*omega_c/e*1e3:.3f}, {zeeman*1e3:.3f} meV")
print(f"Landau thermal factor        {x_land/np.sinh(x_land):.2e}")
print(f"Landau scattering factor     {np.exp(-np.pi/(omega_c*tau)):.2e}")
print("ALL CHECKS PASSED")
```

Output:

```
CLUSTER (hbar=q=a=1), 5 sites, 2 interacting fermions
B = 0.2, z = 0.5i, kT = 0.80
rho_yx direct response       0.04140056
rho_yx static commutator     0.08547081
rho_yx memory part           -0.04407025
rho_yx direct at z = 100i    0.08537215
d<K>/dB total                0.428754
  magnetization part         0.249482
  explicit part              0.179273
BAND IN FIELD (t=1, t'=0.4, mu=-1, kT=0.3, one spin)
commutator, flux 1/60        -0.335894
integral of f det            -0.335715
EXAMPLE INPUTS
t, t' = 0.20, 0.08 eV; a, d = 0.385, 1.16 nm
filling 0.72 per cell; T = 50 K; tau = 0.1 ps; B = 10 T
EXAMPLE RESULTS
chemical potential           -0.28646 eV
chi_csr                      4.13305e+19 S/(m s)
chi_cmc                      1.47107e+30 S/(m s^2 T)
R_H leading term             0.86118 mm^3/C
R_H leading term             8.61176e-10 m^3/C
R_H Boltzmann, weak field    0.86118 mm^3/C
R_H Boltzmann, orbits 10 T   0.86034 mm^3/C
cell volume / e              1.07317 mm^3/C
Hall number per cell         1.2462 (positive = holes)
holes per cell, 2 - filling  1.28
resistivity rho_xx           24.207 uOhm cm
tan(Hall angle) at 10 T      0.03554
LEADING TERM AGAINST FILLING (R_H in units of cell volume / e)
filling 0.20: R_H -2.4207; 1/(2-n) 0.5556; -1/n -5.0000
filling 0.50: R_H +0.5355; 1/(2-n) 0.6667; -1/n -2.0000
filling 0.72: R_H +0.8025; 1/(2-n) 0.7812; -1/n -1.3889
filling 1.00: R_H +0.9998; 1/(2-n) 1.0000; -1/n -1.0000
filling 1.50: R_H +1.9907; 1/(2-n) 2.0000; -1/n -0.6667
filling 1.98: R_H +50.0003; 1/(2-n) 50.0000; -1/n -0.5051
NEGLECTED EFFECTS
R_H, antinodal rate x2       0.99318 mm^3/C
  same from orbits at 10 T   0.98728 mm^3/C
  R_corr for rate x2         0.13200 mm^3/C
  real part at omega tau=10  0.86175 mm^3/C
  real part at 1000          0.86118 mm^3/C
R_H, antinodal rate x4       1.24165 mm^3/C
R_H leading term at 300 K    0.94976 mm^3/C
R_H, interlayer hop 5 meV   0.86345 mm^3/C
hbar/(2 tau)                 3.291 meV
R_H at mu +/- hbar/(2 tau)   0.86760, 0.85452 mm^3/C
mu above van Hove energy     33.54 meV
cyclotron mass / m_e         5.226
omega_c tau                  0.03366
rms speed x tau              16.56 nm
kT, hbar omega_c, Zeeman     4.309, 0.222, 1.158 meV
Landau thermal factor        1.42e-164
Landau scattering factor     2.90e-41
ALL CHECKS PASSED
```
